# Constant-Potential Adsorption Energy from Slab Energies at Several Electron Numbers

## Problem

A neutral azole inhibitor adsorbs on a copper-like surface in water. Each slab cell has an area of 0.90 nm² and holds one molecule when covered. The energies below are supplied for $n$ excess electrons per cell, where $n=0$ means that the slab in question is neutral.

| $n$ | $E_0$, clean (eV) | $E_1$, covered (eV) |
|---:|---:|---:|
| −0.6 | 2.828 | 1.631 |
| −0.3 | 1.369 | 0.245 |
| 0.0 | 0.000 | −1.000 |
| 0.3 | −1.269 | −2.092 |
| 0.6 | −2.441 | −3.031 |

The neutral clean slab and the molecule dissolved in water are the energy zeros, so the molecule's energy is $E_A=0$. The energies include the ionic counter-charge in the electrolyte, with the ions in equilibrium with the bulk solution. The electrostatic potential deep in the electrolyte is zero. Energies of charged slabs in a uniform compensating background do not meet these conditions without correction.

Electrode potentials $U$ refer to the standard hydrogen electrode (SHE). Take its absolute potential as $U_{\rm abs}=4.44$ V, a convention. Energies are in eV and charges in units of $e$, so the electron chemical potential is

$$\mu=-(U+U_{\rm abs}).$$

1. Fit a quadratic to each column.
2. Derive the adsorption energy at fixed $U$ and evaluate it at −0.40, −0.20 and 0.00 V.
3. How many electrons does the external circuit exchange on adsorption at −0.40 V, and in which direction?
4. Compare the −0.40 V result with the neutral-slab value and with adsorption at fixed charge.
5. How large are the residuals of the quadratic fits at the data points? If a fitted energy is wrong by at most $\varepsilon$ over the relevant range of $n$, how large can the error of the resulting grand energy be?

## Hints

**Hint 1.** Write $n=hz$ with $h=0.3$ and $z=-2,\dots,2$. On these five points the functions $1$, $z$ and $z^2-2$ are mutually orthogonal.

**Hint 2.** At fixed potential the slab exchanges electrons with a reservoir. Each electron taken from it lowers the reservoir's energy by $\mu$. Which function of $n$ must then be minimised?

**Hint 3.** The two slabs have the same $\mu$, but need not have the same $n$.

**Hint 4.** For the fixed-charge comparison, complete the square in $E_1(n)-\mu n$.

**Hint 5.** If two functions differ by at most $\varepsilon$ everywhere on an interval, by how much can their minima differ?

## Full solution

### 1. The quadratic fits

Seek $E(n)\simeq a+bn+\tfrac12kn^2$. In the variable $z$, write the same polynomial as

$$E=\alpha+\beta z+\gamma(z^2-2).$$

Over the five points, $\sum z=0$, $\sum(z^2-2)=10-10=0$ and $\sum z(z^2-2)=0$. The least-squares conditions therefore separate. The squared norms of the three functions are 5, 10 and $4+1+4+1+4=14$, so

$$\alpha=\bar E,\qquad \beta=\frac{\sum zE}{10},\qquad \gamma=\frac{\sum(z^2-2)E}{14},$$

where $\bar E$ is the mean of the five energies. Substituting $z=n/h$ and comparing powers of $n$ gives

$$b=\frac{\sum zE}{10h},\qquad k=\frac{2\gamma}{h^2}=\frac{2\sum(z^2-2)E}{14h^2},\qquad a=\bar E-2\gamma=\bar E-kh^2.$$

For the clean slab,

$$\sum zE=-5.656-1.369-1.269-4.882=-13.176,$$
$$\sum(z^2-2)E=5.656-1.369+1.269-4.882=0.674.$$

Hence $b_0=-13.176/3=-4.392$ eV and $k_0=2(0.674)/1.26=1.0698$ eV. The mean is 0.0974 eV, so $a_0=0.0974-0.0963=0.0011$ eV.

For the covered slab,

$$\sum zE=-3.262-0.245-2.092-6.062=-11.661,$$
$$\sum(z^2-2)E=3.262-0.245+2.000+2.092-6.062=1.047.$$

Hence $b_1=-3.887$ eV, $k_1=1.6619$ eV and $a_1=-0.8494-0.1496=-0.9990$ eV.

The coefficients have a direct meaning. The chemical potential is $\mu=dE/dn=b+kn$. Thus $b$ is its value for the neutral slab, and $C=dn/d\mu=1/k$ is the fitted capacitance per cell, an average over the sampled charges. The potential at which the fitted slab is neutral is $U_i=-b_i-U_{\rm abs}$:

- clean: $C_0=0.9347$ e/V, or 16.6 μF/cm², and $U_0=-0.048$ V;
- covered: $C_1=0.6017$ e/V, or 10.7 μF/cm², and $U_1=-0.553$ V.

In these data the adsorbate lowers both the capacitance and the neutral potential.

### 2. From fixed charge to fixed potential

Taking $n$ electrons from the reservoir lowers the reservoir's energy by $\mu n$. The slab therefore settles at the minimum of $E(n)-\mu n$, which defines the grand energy

$$\Omega(\mu)=\min_n\,[E(n)-\mu n].$$

This is a Legendre transform. For the fitted polynomial, setting the derivative to zero gives

$$b+kn-\mu=0\quad\Rightarrow\quad n=\frac{\mu-b}{k}.$$

The second derivative is $k>0$, so this is a minimum. A fit with $k\le0$ would have no stable charge at fixed potential and could not be used. Inserting the minimising $n$,

$$\Omega=a-(\mu-b)n+\frac k2n^2
=a-\frac{(\mu-b)^2}{k}+\frac{(\mu-b)^2}{2k}
=a-\frac{(\mu-b)^2}{2k}.$$

Since $\mu-b_i=-(U-U_i)$, this is $\Omega_i=a_i-\tfrac12C_i(U-U_i)^2$, and $n_i=-C_i(U-U_i)$. A potential above the neutral one removes electrons, as it should.

The molecule comes from solution as a neutral species, so

$$\boxed{\Delta\Omega(U)=a_1-a_0-E_A-\tfrac12C_1(U-U_1)^2+\tfrac12C_0(U-U_0)^2.}$$

No extra electron term appears, because $n$ is counted from each slab's own neutral state. Suppose instead that total electron numbers are used, and that the molecule has $N_A$ electrons. The covered slab's grand energy then contains an additional $-\mu N_A$. The molecule's reference must become $E_A-\mu N_A$, and the two terms cancel.

At $U=-0.40$ V, $\mu=-4.04$ eV. Then

$$\Omega_0=0.0011-\frac{(0.352)^2}{2(1.0698)}=-0.0568\ {\rm eV},$$
$$\Omega_1=-0.9990-\frac{(-0.153)^2}{2(1.6619)}=-1.0060\ {\rm eV}.$$

The adsorption energy is $\Delta\Omega=-0.949$ eV, or −91.6 kJ/mol. The same calculation at the other potentials gives:

| $U$ (V) | $n_0$ | $n_1$ | $\Delta\Omega$ (eV) |
|---:|---:|---:|---:|
| −0.40 | 0.329 | −0.092 | −0.949 |
| −0.20 | 0.142 | −0.212 | −1.027 |
| 0.00 | −0.045 | −0.333 | −1.091 |

All six electron numbers lie within the sampled range $|n|\le0.6$.

To see what controls the result, put $x=U-U_0$ and $\delta=U_1-U_0$. Then $U-U_1=x-\delta$, and expanding the square gives

$$\Delta\Omega=a_1-a_0-E_A+C_1\delta x-\tfrac12C_1\delta^2-\tfrac12(C_1-C_0)x^2.$$

At −0.40 V, $x=-0.352$ V and $\delta=-0.505$ V. The terms after $a_1-a_0=-1.000$ eV are +0.107, −0.077 and +0.021 eV. At $x=0$ the clean slab is neutral and the covered slab holds $n_1=C_1\delta$ electrons, so $C_1\delta$ is the charge exchanged on adsorption there. The first term is this charge times the distance $x$ from $U_0$. The second is the energy gained at $x=0$ when the covered slab goes from neutral to this charge. The third comes from the changed capacitance. If adsorption changed neither $U_i$ nor $C_i$, all three would vanish and the adsorption energy would not depend on potential.

### 3. Electrons exchanged

The minimising $n$ makes $E(n)-\mu n$ stationary, so only the explicit $\mu$ contributes to the derivative: $d\Omega/d\mu=-n$. With $d\mu/dU=-1$,

$$\frac{d\Omega}{dU}=n,\qquad \frac{d\Delta\Omega}{dU}=n_1-n_0.$$

At −0.40 V this is $-0.092-0.329=-0.421$. On adsorption, 0.421 electrons per molecule leave the slab for the external circuit. The slope is negative, so raising $U$ strengthens adsorption here.

The trend cannot be extended without limit. The second derivative is $C_0-C_1>0$, and the fitted curve has a minimum where $n_1=n_0$:

$$U=\frac{C_0U_0-C_1U_1}{C_0-C_1}\approx0.86\ {\rm V}.$$

There the clean slab would have $n_0\approx-0.85$, outside the data. This minimum is an extrapolation, not a result supported by the table.

### 4. Neutral slabs and fixed charge

The neutral-slab value is read directly from the table: −1.000 eV. It compares two slabs at different potentials, about −0.05 and −0.55 V. It lies 0.051 eV below the fixed-potential result at −0.40 V.

For adsorption at fixed charge, start from the clean slab at −0.40 V, with $n_0=0.329$, and disconnect the circuit. Completing the square gives

$$E_1(n)-\mu n=\Omega_1+\tfrac12k_1(n-n_1)^2.$$

Set $n=n_0$ and subtract $E_0(n_0)-\mu n_0=\Omega_0$. The terms in $\mu n_0$ cancel:

$$E_1(n_0)-E_0(n_0)-E_A=\Delta\Omega+\frac{(n_1-n_0)^2}{2C_1}.$$

The added term is $(0.421)^2/[2(0.6017)]=0.147$ eV, so the fixed-charge value is −0.802 eV. It is the higher of the two because the disconnected slab cannot release the 0.421 electrons. Its potential shifts instead, to −1.10 V according to the fit. That is far from the starting −0.40 V, so for one small cell the fixed-charge state is a formal comparison, not a state an electrode in water would hold.

### 5. Error of the quadratic fit

Let the true and fitted energies differ by at most $\varepsilon$ on an interval containing both minimisers. Evaluate the fitted $E-\mu n$ at the true minimiser. The result is at most $\Omega_{\rm true}+\varepsilon$, and the fitted minimum cannot be higher. Exchanging the roles of the two functions gives the other inequality, hence

$$|\Omega_{\rm fit}-\Omega_{\rm true}|\le\varepsilon.$$

The residuals at the five data points are at most 2.1 meV (clean) and 3.1 meV (covered). They do not by themselves bound the error between the points. Here that error can be found, because the table is synthetic: it was generated from a known double-layer model, not from an electronic-structure calculation. In that model,

$$\mu(n)=\mu_{\rm neutral}+\frac n{C_H}+\frac g2n^2+2k_BT\,{\rm arsinh}\frac n{n_s}.$$

Here $C_H$ is the capacitance of the compact layer next to the metal, and $g$ produces a cubic term in the energy. The last term is the potential drop across the diffuse ionic layer. It follows from the mean-field Poisson–Boltzmann equation for a 1:1 salt, $y''=\kappa^2\sinh y$, where $y$ is the potential in units of $k_BT/e$ and $1/\kappa$ is the screening length. Multiplying by $y'$ and integrating from the bulk, where $y=y'=0$, gives

$$y'^2=2\kappa^2(\cosh y-1)=4\kappa^2\sinh^2(y/2).$$

The surface charge is proportional to $-y'$ at the surface, hence to $\sinh(y/2)$. Inverting this gives the arsinh. Excess electrons make $y$ negative and so raise $\mu$, which fixes the sign. The charge scale is $n_s=A\sqrt{8\epsilon_r\epsilon_0k_BTc}/e$, with cell area $A$, relative permittivity $\epsilon_r$ and salt number density $c$. The table uses $\epsilon_r=78.4$ and $g=0.15$ eV (clean) and $0.25$ eV (covered); the other parameters are given in the next section. Integrating $\mu(n)$ from $n=0$ gives the energy, which was rounded to 1 meV.

Scanned over $|n|\le0.6$, the fits deviate from this model by up to 2.6 meV (clean) and 3.8 meV (covered). The error of $\Delta\Omega$ should then not exceed about 6.4 meV. Minimising the unfitted $E-\mu n$ directly within the sampled range of $n$ gives −0.948, −1.023 and −1.087 eV at the three potentials. The fitted results differ from these by 1.3, 4.0 and 4.5 meV, within the bound. The bound concerns energies only. The charge is a slope and is reproduced less well: in the unfitted model 0.406 electrons leave the slab at −0.40 V, against 0.421 from the fit, and the fitted neutral potentials lie 8 and 13 mV below those of the model.

### How the numbers bear on a real surface

The compact-layer capacitances of 20 and 12 μF/cm² are rough values for a metal in a near-neutral aqueous solution, here with 0.1 mol/L salt at 298.15 K. The model's neutral potentials, −0.04 V for the clean slab and −0.54 V for the covered one, are assumed. On real copper the first depends on the facet, and the shift between them depends on the molecule and its orientation. A different shift would change the size, and possibly the sign, of the potential dependence found here. The binding energy of about −1 eV is also assumed, and real values depend on the molecule, its orientation and the electronic-structure method. At pH 7 the hydrogen equilibrium potential is −0.414 V, so −0.40 V lies just above the thermodynamic threshold for hydrogen evolution at standard hydrogen pressure. A polishing slurry with an oxidiser can hold copper at higher potentials, where an oxide may replace the bare metal assumed here. That change, like deprotonation of the azole, is not sized by this model.

The larger correction that can be estimated is the translational free energy lost by the dissolved molecule. Treated as an ideal gas of particles with mass $m$ and concentration $c_A$, it amounts to $-k_BT\ln(c_A\Lambda^3)$, with $\Lambda=h_P/\sqrt{2\pi mk_BT}$ and $h_P$ Planck's constant. For 119 u, about the mass of benzotriazole, at 1 mmol/L this is +0.55 eV. Displacing three water molecules at an assumed cost of 0.1 eV each would add 0.30 eV. These two terms alone would bring −0.95 eV to about −0.10 eV. The sum is not an adsorption free energy. It omits the translational free energy gained by the released water, which favours adsorption and can amount to several tenths of an eV for three molecules. Rotations and the vibrations of the bound molecule are missing too. The size and sign of the adsorption free energy are therefore not settled.

Two electrical uncertainties are smaller. The value 4.44 V refers to vacuum just outside the solution, whereas the energies here take the interior of the electrolyte as zero. The two differ by the surface potential of water, so in a real calculation $U_{\rm abs}$ must be matched to the zero actually used. At −0.40 V, changing $U_{\rm abs}$ by 0.2 V at fixed $U$ moves $\Delta\Omega$ by up to 0.09 eV. Diluting the salt tenfold moves it by −0.011 eV at −0.40 V, and by +0.003 and +0.013 eV at −0.20 and 0.00 V. The quadratic fit is therefore not the limiting error in this example.

## Variation 1: a larger cell

**Question.** One covered patch is surrounded by $m-1$ clean patches, each of the original cell size. The patches share a common $\mu$ but their double layers do not interact laterally. How do the fixed-potential and fixed-charge adsorption energies depend on $m$?

**Solution.** At fixed $\mu$ the grand energies add. The covered surface has $(m-1)\Omega_0+\Omega_1$ and the clean one $m\Omega_0$. Their difference is again $\Omega_1-\Omega_0$, so $\Delta\Omega$ does not depend on $m$. This rests on the assumption of independent patches, which is an idealisation here: the patch edge, 0.95 nm, is about equal to the screening length at 0.1 mol/L, 0.96 nm. Where the diffuse layers of neighbouring patches overlap, $\Delta\Omega$ can depend on $m$. That effect is not calculated here.

At fixed charge the surface keeps $mn_0$ electrons, whereas at fixed potential it would hold $(m-1)n_0+n_1$. The mismatch is $n_0-n_1$ for every $m$. It is now shared by patches in parallel, whose capacitances add because all have the same change of $\mu$. Completing the square as before gives

$$\Delta E_{\rm fixed\ charge}-\Delta\Omega=\frac{(n_1-n_0)^2}{2[(m-1)C_0+C_1]}.$$

At −0.40 V the gap is 0.147 eV for $m=1$, 0.026 eV for $m=4$ and 0.006 eV for $m=16$. The unfitted model gives 0.142, 0.024 and 0.006 eV. For large $m$ the gap falls as $1/m$, and an isolated adsorbate on a large electrode has the same adsorption energy under both conditions. The neutral-slab value does not share this limit at −0.40 V, since it refers to a different starting charge.

## Variation 2: an error in one supplied energy

**Question.** The covered-slab energy at $n=0$ is wrong by a small amount $\eta$. How far does $\Delta\Omega$ move at −0.40 V? What is the largest effect of rounding the whole table to 1 meV?

**Solution.** To first order, the shift of the minimising $n$ does not matter, because $E-\mu n$ is stationary there. The change of $\Omega$ is the change of the fitted polynomial at the old minimiser. With $s=n/h$, the formulas of part 1 give the weight of data point $z$ in the fitted energy:

$$w_z=\frac15+\frac{zs}{10}+\frac{(z^2-2)(s^2-2)}{14}.$$

For the covered slab $s=-0.092/0.3=-0.307$, so $w_0=0.200+0.272=0.47$. An error of 10 meV in that energy moves $\Delta\Omega$ by about 4.7 meV.

Rounding changes each energy by at most 0.5 meV. In the worst case the errors take the signs of their weights. The sums of $|w_z|$ are 1.27 for the clean slab and 1.29 for the covered slab, so the first-order bound is $0.5\times2.56=1.3$ meV.

## Computed values

```
Cell area 0.90 nm2; salt 0.1 mol/L; T 298.15 K
Absolute SHE potential (convention): 4.44 V; kT 0.02569 eV
Relative permittivity of water: 78.4
Model clean: E(0) 0.00 eV, neutral at -0.04 V, compact 20 uF/cm2, cubic 0.15 eV
Model covered: E(0) -1.00 eV, neutral at -0.54 V, compact 12 uF/cm2, cubic 0.25 eV
Supplied energies: n (e), E_clean (eV), E_covered (eV)
  -0.6  +2.828  +1.631
  -0.3  +1.369  +0.245
  +0.0  +0.000  -1.000
  +0.3  -1.269  -2.092
  +0.6  -2.441  -3.031
Fit clean: a 0.00111 eV, b -4.39200 eV, k 1.06984 eV
  C 0.9347 e/V = 16.64 uF/cm2; neutral potential -0.0480 V
  largest residual at data 2.14 meV; over whole range 2.61 meV
Fit covered: a -0.99897 eV, b -3.88700 eV, k 1.66190 eV
  C 0.6017 e/V = 10.71 uF/cm2; neutral potential -0.5530 V
  largest residual at data 3.09 meV; over whole range 3.80 meV
U (V), n_clean (e), n_covered (e), dOmega fit (eV), direct (eV)
  -0.40  +0.3290  -0.0921  -0.9492  -0.9479
  -0.20  +0.1421  -0.2124  -1.0268  -1.0228
  +0.00  -0.0449  -0.3328  -1.0910  -1.0865
At U = -0.40 V: mu = -4.04 eV
  Omega clean -0.0568 eV, covered -1.0060 eV
  adsorption energy -0.9492 eV = -91.6 kJ/mol
  electron transfer n_covered - n_clean = -0.4211 e
  neutral-slab value from table -1.000 eV
  fixed-charge value, one patch -0.8019 eV
Patches m, fixed-charge minus fixed-potential: fit, model (eV)
   1  0.1473  0.1422
   4  0.0260  0.0243
  16  0.0061  0.0057
Rounding of table: at most 1.28 meV
Neglected or uncertain effects at the main potential:
  translation lost, 119 u at 1 mmol/L: +0.551 eV
  water displaced, 3 x 0.1 eV (assumed): 0.30 eV
  0.2 V uncertainty of SHE reference: up to 0.091 eV
  salt 0.1 -> 0.01 mol/L: -10.7 meV
  hydrogen equilibrium potential at pH 7: -0.414 V
```
